# Energy loss of a fast proton pair in a thin oxide

Dear colleague,

When an H$_2^+$ ion enters your oxide film and loses its electron, two protons travel on side by side, and each moves in the field that the other induces in the film. The six problems below derive what this does to the energy loss, and the last one gives numbers for a film modelled on SiO$_2$.

I use Gaussian units, so that $e^2$ is an energy times a length, and time factors $e^{-i\omega t}$. The pair has charges $Z_1e$ and $Z_2e$, a common non-relativistic velocity $\mathbf v$ and the separation $\mathbf r=\mathbf r_1-\mathbf r_2$. The stopping force $-dE/dx$ is the energy that the whole pair gives to the medium per unit path.

## Problem 1. The force on a pair

*A homogeneous, isotropic medium responds linearly with the dielectric function $\varepsilon(k,\omega)$. Find the stopping force at fixed $\mathbf r$.*

**Solution.** The charges sit at $\mathbf r_j+\mathbf vt$. A Fourier component of their density with wave vector $\mathbf k$ oscillates at $\omega=\mathbf k\cdot\mathbf v$, so Poisson's equation gives the potential

$$\phi(\mathbf x,t)=\int\!\frac{d^3k}{(2\pi)^3}\,\frac{4\pi e}{k^2\,\varepsilon(k,\mathbf k\cdot\mathbf v)}\sum_j Z_j\,e^{i\mathbf k\cdot(\mathbf x-\mathbf r_j-\mathbf vt)} .$$

The field $-\nabla\phi$ does work on charge $i$ at the rate $-Z_ie\,\mathbf v\cdot\nabla\phi$, taken at $\mathbf x=\mathbf r_i+\mathbf vt$. Summing over $i$ produces the factor

$$\Big|\sum_j Z_je^{-i\mathbf k\cdot\mathbf r_j}\Big|^2=Z_1^2+Z_2^2+2Z_1Z_2\cos(\mathbf k\cdot\mathbf r),$$

which is even in $\mathbf k$. A real response obeys $\varepsilon(k,-\omega)=\varepsilon^*(k,\omega)$. The real part of $1/\varepsilon$ is therefore even in $\mathbf k$, and multiplied by the odd factor $\mathbf k\cdot\mathbf v$ it integrates to zero. The imaginary part remains. Changing the sign to count energy lost, and dividing by $v$, we get

$$-\frac{dE}{dx}=\frac{e^2}{2\pi^2v}\int\!d^3k\,\frac{\mathbf k\cdot\mathbf v}{k^2}\,\mathrm{Im}\!\left[\frac{-1}{\varepsilon(k,\mathbf k\cdot\mathbf v)}\right]\big[Z_1^2+Z_2^2+2Z_1Z_2\cos(\mathbf k\cdot\mathbf r)\big].$$

The direct repulsion between the two charges belongs to the real part, with $\varepsilon=1$. It drops out of this sum because the two mutual forces are opposite.

## Problem 2. Random orientation

*The direction of $\mathbf r$ is uniformly distributed over the sphere. Average the force and reduce it to integrals over $k$ and $\omega$.*

**Solution.** Let $\mu$ be the cosine of the angle between $\mathbf k$ and $\mathbf r$. For a uniform distribution,

$$\langle\cos(\mathbf k\cdot\mathbf r)\rangle=\frac12\int_{-1}^{1}\cos(kr\mu)\,d\mu=\frac{\sin kr}{kr}.$$

The averaged bracket depends on the magnitude of $\mathbf k$ alone:

$$G(k)=Z_1^2+Z_2^2+2Z_1Z_2\,\frac{\sin kr}{kr}.$$

Now take polar coordinates for $\mathbf k$ about $\mathbf v$, and replace the polar angle by $\omega=\mathbf k\cdot\mathbf v$. Then $d^3k=2\pi k^2\,dk\,d\omega/(kv)$ with $-kv<\omega<kv$. The loss function $\mathrm{Im}[-1/\varepsilon]$ is odd in $\omega$, so the integrand is even and the positive half counts twice:

$$-\frac{dE}{dx}=\frac{2e^2}{\pi v^2}\int_0^\infty\frac{dk}{k}\,G(k)\int_0^{kv}\omega\,\mathrm{Im}\!\left[\frac{-1}{\varepsilon(k,\omega)}\right]d\omega .$$

For $kr\ll1$ the bracket $G$ tends to $(Z_1+Z_2)^2$, the value for one united charge. For $kr\gg1$ it tends to $Z_1^2+Z_2^2$, the value for two independent charges. The separation thus sorts the wave vectors into a coherent and an incoherent group.

## Problem 3. Electrons at rest

*Model the medium as free electrons of density $n$, initially at rest, in the random phase approximation. Which wave vectors contribute, and what is the stopping force of a single charge?*

**Solution.** An electron at rest that takes up momentum $\hbar k$ gains the energy $\hbar\omega_k$ with $\omega_k=\hbar k^2/2m$. First-order perturbation theory gives the density response

$$\chi_0=\frac n\hbar\left[\frac1{\omega-\omega_k}-\frac1{\omega+\omega_k}\right].$$

With $\varepsilon=1-(4\pi e^2/k^2)\chi_0$ this becomes

$$\varepsilon(k,\omega)=1-\frac{\omega_p^2}{\omega^2-\omega_k^2},\qquad \omega_p^2=\frac{4\pi ne^2}{m}.$$

Define $\Omega_k^2=\omega_p^2+\omega_k^2$. Then $-1/\varepsilon=-1-\omega_p^2/(\omega^2-\Omega_k^2)$. Causality places $\omega$ just above the real axis, which for $\omega>0$ yields

$$\mathrm{Im}\!\left[\frac{-1}\varepsilon\right]=\frac{\pi\omega_p^2}{2\Omega_k}\,\delta(\omega-\Omega_k).$$

The inner integral of Problem 2 equals $\pi\omega_p^2/2$ if $\Omega_k<kv$, and zero if $\Omega_k>kv$. The limiting wave vectors $k_-<k_+$ solve

$$\left(\frac{\hbar}{2m}\right)^2k^4-v^2k^2+\omega_p^2=0 ,$$

and they are real and distinct if $mv^2>\hbar\omega_p$. Hence

$$-\frac{dE}{dx}=\frac{e^2\omega_p^2}{v^2}\int_{k_-}^{k_+}\frac{dk}{k}\,G(k),\qquad \frac{e^2\omega_p^2}{v^2}=\frac{4\pi ne^4}{mv^2}.$$

For a single charge $G=Z^2$, and the integral is $Z^2L$ with $L=\ln(k_+/k_-)$. The sum and product of the roots $k_\pm^2$ of the quadratic equation give $k_+^2+k_-^2=4m^2v^2/\hbar^2$ and $k_+k_-=2m\omega_p/\hbar$. Therefore

$$\cosh L=\frac{k_+^2+k_-^2}{2k_+k_-}=\frac{mv^2}{\hbar\omega_p}.$$

For $mv^2\gg\hbar\omega_p$ the limits become $k_-\to\omega_p/v$ and $k_+\to2mv/\hbar$, and $L\to\ln(2mv^2/\hbar\omega_p)$. I call this the fast limit.

## Problem 4. The interference integral

*Evaluate the cross term for the pair in closed form.*

**Solution.** Inserting $G(k)$ in the last integral gives

$$-\frac{dE}{dx}=\frac{4\pi ne^4}{mv^2}\Big[(Z_1^2+Z_2^2)L+2Z_1Z_2J\Big],\qquad J=\int_{k_-}^{k_+}\frac{\sin kr}{k^2r}\,dk .$$

Substitute $s=kr$ and integrate by parts:

$$\int\frac{\sin s}{s^2}\,ds=-\frac{\sin s}{s}+\int\frac{\cos s}{s}\,ds=-\frac{\sin s}{s}+\mathrm{Ci}(s),$$

where $\mathrm{Ci}(s)=-\int_s^\infty(\cos t/t)\,dt$ is the cosine integral. With the abbreviation

$$g(s)=\frac{\sin s}{s}-\mathrm{Ci}(s)=\int_s^\infty\frac{\sin t}{t^2}\,dt$$

the result is

$$J=g(k_-r)-g(k_+r).$$

One more integration by parts tells us when the second term may be dropped:

$$g(s)=\frac{\cos s}{s^2}-2\int_s^\infty\frac{\cos t}{t^3}\,dt,\qquad |g(s)|\le\frac{2}{s^2}.$$

So for a fast pair with $r\gg\hbar/(2mv)$ we arrive at

$$J\simeq\frac{\sin u}{u}-\mathrm{Ci}(u),\qquad u=\frac{\omega_pr}{v}.$$

## Problem 5. Close, intermediate and distant pairs

*Find $J$ for $r\to0$, for $\hbar/(2mv)\ll r\ll v/\omega_p$, and for $r\gg v/\omega_p$, in the fast limit.*

**Solution.** The series $\mathrm{Ci}(s)=\gamma+\ln s-s^2/4+\dots$, with Euler's constant $\gamma$, gives for small $s$

$$g(s)=-\ln s+1-\gamma+\frac{s^2}{12}+\dots$$

*Close pair.* For $r\to0$ both arguments $k_\pm r$ are small. The constants cancel in the difference, and $J\to\ln(k_+/k_-)=L$. The stopping force becomes that of a single charge $Z_1+Z_2$. The term $g(k_+r)$ is essential here, because $g(u)$ alone grows without bound as $u\to0$.

*Intermediate pair.* Now $k_-r$ is small and $k_+r$ is large, so

$$J\simeq\ln\frac{v}{\omega_pr}+1-\gamma ,$$

where $1-\gamma$ is 0.423. Subtracting this from $L$ leaves

$$L-J\simeq\ln\frac{2mvr}{\hbar}-(1-\gamma).$$

The bracket of Problem 4 can be rearranged as $(Z_1+Z_2)^2J+(Z_1^2+Z_2^2)(L-J)$. The first part is the coherent share of the loss and the second the incoherent share. The plasma frequency enters the coherent share, while $L-J$ no longer contains it.

*Distant pair.* Both arguments are large, and the bound from Problem 4 gives $|J|\le4/(k_-r)^2$, which tends to zero. The two charges then lose energy independently. On the way to zero $J$ can change sign, since the leading term of $g(u)$ is $\cos u/u^2$.

## Problem 6. H$_2^+$ in a thin oxide film

*H$_2^+$ ions hit a 5 nm film so fast that each proton carries 500 keV. Find the stopping force just behind the surface, and the extra energy that the pair deposits in the film because its members travel together.*

**Solution.** The film is a model of SiO$_2$ with these premises:

- Its electrons are free and at rest, with an assumed density of 3.5 × 10²³ cm$^{-3}$.
- The molecular electron is stripped at the surface, and its own energy loss is not counted.
- The protons start at an assumed separation $r_0$ of 0.11 nm, at rest relative to each other and with random orientation.
- The bulk stopping force acts over the whole thickness, at constant $v$.

**Scales.** The density gives $\hbar\omega_p$ = 22.0 eV, and the proton energy gives $v$ = 9.79 × 10⁶ m/s. The ratio $mv^2/\hbar\omega_p$ is 24.8, so $L$ = 3.90. The two lengths that bracket the intermediate range are $\hbar/(2mv)$ = 0.00591 nm and $v/\omega_p$ = 0.293 nm, and $r_0$ lies between them.

**Stopping force at entry.** Here $u$ = 0.375, and the full expression $g(k_-r_0)-g(k_+r_0)$ gives $J$ = 1.41. The form $\sin u/u-\mathrm{Ci}(u)$ gives 1.41, and the logarithm with its constant gives 1.40. The prefactor $4\pi ne^4/(mv^2)$ is 16.7 eV/nm. With $Z_1=Z_2=1$:

- two independent protons: $2L$ times the prefactor, or 131 eV/nm;
- the pair: $2(L+J)$ times the prefactor, or 178 eV/nm.

Their ratio is $1+J/L$ = 1.36. For comparison, the table shows the same ratio for pairs held at larger separations.

| Separation (nm) | $J$ | Pair / independent protons |
|---|---|---|
| 0.11 | 1.41 | 1.36 |
| 0.330 | 0.407 | 1.10 |
| 1.10 | −0.0592 | 0.985 |

In the last row $J$ is negative, so that pair loses less energy than two independent protons.

**Separation inside the film.** The protons repel each other and drift apart. As a further premise, let the bare Coulomb force alone drive this motion, and let the stopping force follow the momentary separation. The force acts along $\mathbf r$, so the random orientation persists. The reduced mass is $m_p/2$, and the relative acceleration $2e^2/(m_pr^2)$ is largest at the start. After the transit time $t=d/v$ through the thickness $d$, the separation therefore cannot exceed

$$r_1=r_0+\frac{e^2t^2}{m_pr_0^2}.$$

The transit takes 0.511 fs, and $r_1$ is 0.1130 nm.

**Extra energy.** Differentiating the closed form of $J$ gives

$$\frac{dJ}{dr}=\frac1r\left[\frac{\sin k_+r}{k_+r}-\frac{\sin k_-r}{k_-r}\right].$$

Between $r_0$ and $r_1$ the first term is at most $1/(k_+r_0)$, or 0.0538. The second is at least its value at $r_1$, or 0.975, because $\sin s/s$ falls for $0<s<\pi$. Hence $J$ decreases during the transit, and its values at $r_0$ and $r_1$ enclose the extra energy:

$$\frac{8\pi ne^4}{mv^2}\,J(r_1)\,d\;\le\;\Delta E_{\rm extra}\;\le\;\frac{8\pi ne^4}{mv^2}\,J(r_0)\,d .$$

For the model film this means between 232 eV and 236 eV per molecule. The total loss of the pair is at most 890 eV, which is 0.089 percent of the kinetic energy the two protons bring in. Under the stated premises, then, the pair deposits more energy in this film than two protons of the same speed arriving separately, and the surplus per molecule lies within the two bounds just given.